# Forward and reverse Elmore delays of an RC wire sum to RC: verification in Python

```python
"""Elmore delays of a nonuniform, unbranched RC wire in both directions.

Result under test: T_forward + T_reverse = R * C, where
  T = time integral of (1 - v) at the open end after a unit step from an
      ideal source at the other end,
  R = total wire resistance, C = total wire capacitance (both end nodes
      of a lumped ladder included).
Step responses come from the circuit equations by diagonalization and are
integrated over time numerically; no Elmore formula enters them.
SI units inside; engineering units in the printed output.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, cumulative_trapezoid, trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq


def decay_modes(edges, cap, sources, out, start=None):
    """Rates and weights of (final - present) voltage at node 'out'.

    edges: (node, node, resistance); cap: capacitance matrix;
    start: final minus initial voltage of every node (default 1)."""
    n = len(cap)
    start = np.ones(n) if start is None else start
    conductance = np.zeros((n, n))
    for a, b, resistance in edges:
        g = 1 / resistance
        conductance[a, a] += g
        conductance[b, b] += g
        conductance[a, b] -= g
        conductance[b, a] -= g
    keep = [k for k in range(n) if k not in sources]
    block = np.ix_(keep, keep)
    # scale both matrices to order one before the diagonalization
    g_unit = np.max(np.abs(conductance))
    c_unit = np.max(np.abs(cap))
    cap_block = cap[block] / c_unit
    rates, modes = eigh(conductance[block] / g_unit, cap_block)
    weights = modes[keep.index(out)] * (modes.T @ cap_block @ start[keep])
    return rates * g_unit / c_unit, weights


def elmore_from_response(*circuit, **options):
    rates, weights = decay_modes(*circuit, **options)
    t = np.linspace(0, 30 / rates[0], 20001)
    return simpson(np.exp(-np.outer(t, rates)) @ weights, x=t)


def half_time(*circuit):
    rates, weights = decay_modes(*circuit)
    z = brentq(lambda q: np.exp(-q * rates / rates[0]) @ weights - 0.5, 0, 10)
    return z / rates[0]


def chain(resistances, first=0):
    return [(first + k, first + k + 1, x) for k, x in enumerate(resistances)]


def close(a, b, tolerance):
    return abs(a - b) <= tolerance * abs(b)


# ---------- irregular ladder: theorem, charge step and extensions ----------
rng = np.random.default_rng(7)
n = 12
res = 10 ** rng.uniform(-0.5, 0.5, n)
caps = 10 ** rng.uniform(-0.5, 0.5, n + 1)
R_lad, C_lad = res.sum(), caps.sum()
line = chain(res)
lad_f = elmore_from_response(line, np.diag(caps), [0], n)
lad_r = elmore_from_response(line, np.diag(caps), [n], 0)
assert close(lad_f + lad_r, R_lad * C_lad, 1e-5)
assert abs(lad_f - lad_r) > 0.01 * R_lad * C_lad  # the two delays differ, if only slightly

# charge through one inner resistor equals the capacitance beyond it
m = 7
node_m = elmore_from_response(line, np.diag(caps), [0], m)
node_before = elmore_from_response(line, np.diag(caps), [0], m - 1)
assert close((node_m - node_before) / res[m - 1], caps[m:].sum(), 1e-4)

# equal driver resistance and load capacitance in both directions
R_drv, C_load = 2.0, 1.5
sum_driven = 0.0
for near, far in ((0, n), (n, 0)):
    loaded = np.append(caps, 0.0)
    loaded[far] += C_load
    sum_driven += elmore_from_response(
        line + [(n + 1, near, R_drv)], np.diag(loaded), [n + 1], far)


def driven_sum(R, C, Rd, CL):
    return R * C + 2 * Rd * (C + CL) + 2 * R * CL


assert close(sum_driven, driven_sum(R_lad, C_lad, R_drv, C_load), 1e-5)

# side branch: path resistance times all capacitance, not total R times C
branch = [(5, n + 1, 1.3), (n + 1, n + 2, 0.8)]
tree_caps = np.append(caps, [0.9, 1.7])
tree_sum = (elmore_from_response(line + branch, np.diag(tree_caps), [0], n)
            + elmore_from_response(line + branch, np.diag(tree_caps), [n], 0))
assert close(tree_sum, R_lad * tree_caps.sum(), 1e-5)
tree_total_rc = (R_lad + 1.3 + 0.8) * tree_caps.sum()
assert not close(tree_sum, tree_total_rc, 0.01)

# neighbour wire with other resistances making the opposite transition
size = n + 1
coupling = 10 ** rng.uniform(-0.5, 0.5, size)
res_other = 10 ** rng.uniform(-0.5, 0.5, n)
pair_cap = np.block([[np.diag(caps + coupling), -np.diag(coupling)],
                     [-np.diag(coupling), np.diag(caps + coupling)]])
pair_edges = line + chain(res_other, size)
opposite = np.append(np.ones(size), -np.ones(size))
pair_sum = (elmore_from_response(pair_edges, pair_cap, [0, size], n,
                                 start=opposite)
            + elmore_from_response(pair_edges, pair_cap, [n, size + n], 0,
                                   start=opposite))
assert close(pair_sum, R_lad * (C_lad + 2 * coupling.sum()), 1e-5)


# series inductance: first moment from the slope of the transfer function
def transfer(s, inductance):
    voltage, current = 1.0, s * caps[-1]
    for k in reversed(range(n)):
        voltage += (res[k] + s * inductance) * current
        current += s * caps[k] * voltage
    return 1 / voltage


ind = R_lad ** 2 * C_lad / n  # strong: total L/R equals RC
h = 1e-4 / (R_lad * C_lad)
slope_delay = (transfer(-h, ind) - transfer(h, ind)) / (2 * h)
assert close(slope_delay, lad_f, 1e-5)
s_test = 1 / (R_lad * C_lad)
assert not close(transfer(s_test, ind), transfer(s_test, 0.0), 0.01)

# ---------- tapered copper line, rough typical parameters ----------
nm, um, fF, ps = 1e-9, 1e-6, 1e-15, 1e-12
length, thick, gap_v = 100 * um, 80 * nm, 80 * nm
w0, w1 = 80 * nm, 40 * nm
rho, k_diel = 4e-8, 3.0
c_lat = 0.12 * fF / um
eps = k_diel * const.epsilon_0
c_plate = 2 * eps / gap_v  # planes above and below, per area
g = (w0 - w1) / length
log_w = np.log(w0 / w1)
R = rho / (thick * g) * log_w
C = c_lat * length + c_plate * length * (w0 + w1) / 2
scale = rho / (thick * g ** 2)
f_lat = c_lat * (w0 - w1 - w1 * log_w)
f_plate = c_plate * ((w0**2 - w1**2) / 4 - w1**2 * log_w / 2)
r_lat = c_lat * (w0 * log_w - w0 + w1)
r_plate = c_plate * (w0**2 * log_w / 2 - (w0**2 - w1**2) / 4)
T_f, T_r = scale * (f_lat + f_plate), scale * (r_lat + r_plate)


def sampled_line(width_of_x, cells=240):
    dx = length / cells
    w = width_of_x((np.arange(cells) + 0.5) * dx)
    cell_cap = (c_lat + c_plate * w) * dx
    node_cap = np.append(cell_cap, 0) / 2 + np.append(0, cell_cap) / 2
    return chain(rho / (w * thick) * dx), np.diag(node_cap), cells


edges, cap, last = sampled_line(lambda x: w0 - g * x)
sim_f = elmore_from_response(edges, cap, [0], last)
sim_r = elmore_from_response(edges, cap, [last], 0)
assert close(sim_f, T_f, 1e-4) and close(sim_r, T_r, 1e-4)
assert close(sim_f + sim_r, R * C, 1e-4)
half_f = half_time(edges, cap, [0], last)
half_r = half_time(edges, cap, [last], 0)

# uniform line of the mean width
w_mean = (w0 + w1) / 2
u_edges, u_cap, last = sampled_line(lambda x: w_mean + 0 * x)
R_u = rho * length / (w_mean * thick)
T_u = elmore_from_response(u_edges, u_cap, [0], last)
assert close(T_u, R_u * C / 2, 1e-4)
half_u = half_time(u_edges, u_cap, [0], last) / (R_u * C)
odd = 2 * np.arange(60) + 1
series = np.sum(4 / np.pi * (-1.0) ** np.arange(60) / odd
                * np.exp(-(odd * np.pi / 2) ** 2 * half_u))
assert abs(series - 0.5) < 1e-4

# one resistor with almost all capacitance at one end, RC = 1
lump = np.diag([1e-9, 1.0])
half_lump = (half_time([(0, 1, 1.0)], lump, [0], 1)
             + half_time([(0, 1, 1.0)], lump, [1], 0))
assert abs(half_lump - 2 * half_u) > 0.05

# ---------- sizes of neglected effects ----------
x = np.linspace(0, length, 20001)
w = w0 - g * x


def both_delays(r, c):
    charge = cumulative_trapezoid(c, x, initial=0)
    return trapezoid(r * (charge[-1] - charge), x), trapezoid(r * charge, x)


r_x, c_x = rho / (w * thick), c_lat + c_plate * w
check_f, check_r = both_delays(r_x, c_x)
assert close(check_f, T_f, 1e-6) and close(check_r, T_r, 1e-6)
rho_core, rho_slope = 2e-8, 1.2e-15  # rho(w) = core + slope / w
size_f, size_r = both_delays((rho_core + rho_slope / w) / (w * thick), c_x)
pitch = 160 * nm
c_pitch = c_x + 2 * eps * thick * (1 / (pitch - w) - 1 / (pitch - w_mean))
pitch_f, pitch_r = both_delays(r_x, c_pitch)
Rd, CL = 1000.0, 1 * fF
rho_per_K, warm = 7e-11, 80.0
hot_factor = 1 + rho_per_K * warm / rho
flight = length * np.sqrt(k_diel) / const.c
freq = 1 / (2 * np.pi * T_f)
skin = np.sqrt(rho / (np.pi * freq * const.mu_0))


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("length", length / um, "um", 0)
show("thickness", thick / nm, "nm", 0)
show("width at x=0", w0 / nm, "nm", 0)
show("width at x=L", w1 / nm, "nm", 0)
show("resistivity", rho * 1e8, "uOhm cm", 1)
show("dielectric constant", k_diel, "", 1)
show("plane distance, above and below", gap_v / nm, "nm", 0)
show("lateral capacitance a", c_lat / (fF / um), "fF/um", 2)
show("plate capacitance b", c_plate * 1e3, "fF/um^2")
show("width slope g", g * 1e4, "1e-4", 2)
show("ln(w0/w1)", log_w, "", 4)
show("prefactor rho/(t g^2)", scale / 1e6, "MOhm")
show("forward bracket, lateral", f_lat * 1e18, "aF", 4)
show("forward bracket, plate", f_plate * 1e18, "aF", 4)
show("reverse bracket, lateral", r_lat * 1e18, "aF", 4)
show("reverse bracket, plate", r_plate * 1e18, "aF", 4)
show("R", R, "Ohm", 1)
show("C", C / fF, "fF")
show("RC", R * C / ps, "ps")
show("T_F formula", T_f / ps, "ps")
show("T_R formula", T_r / ps, "ps")
show("T_F simulated", sim_f / ps, "ps")
show("T_R simulated", sim_r / ps, "ps")
show("T_F + T_R simulated", (sim_f + sim_r) / ps, "ps")
show("uniform 60 nm line: R", R_u, "Ohm", 1)
show("uniform 60 nm line: Elmore", T_u / ps, "ps")
show("50% delay forward", half_f / ps, "ps")
show("50% delay reverse", half_r / ps, "ps")
show("50% sum / RC, tapered", (half_f + half_r) / (R * C), "", 4)
show("50% sum / RC, uniform", 2 * half_u, "", 4)
show("50% sum / RC, single lump", half_lump, "", 4)
show("random ladder T_F/RC", lad_f / (R_lad * C_lad), "", 5)
show("random ladder T_R/RC", lad_r / (R_lad * C_lad), "", 5)
show("random ladder sum/RC", (lad_f + lad_r) / (R_lad * C_lad), "", 5)
show("branched: sum/(R_path C_all)", tree_sum / (R_lad * tree_caps.sum()))
show("branched: sum/(R_all C_all)", tree_sum / tree_total_rc)
show("driver resistance", Rd, "Ohm", 0)
show("load capacitance", CL / fF, "fF", 0)
show("sum with driver and load", driven_sum(R, C, Rd, CL) / ps, "ps", 2)
show("sum, lateral part doubled", R * (C + c_lat * length) / ps, "ps", 2)
show("size effect: rho at 80 nm", (rho_core + rho_slope / w0) * 1e8,
     "uOhm cm", 2)
show("size effect: rho at 40 nm", (rho_core + rho_slope / w1) * 1e8,
     "uOhm cm", 2)
show("size effect: T_F", size_f / ps, "ps", 2)
show("size effect: T_R", size_r / ps, "ps", 2)
show("fixed pitch", pitch / nm, "nm", 0)
show("fixed pitch: T_F", pitch_f / ps, "ps", 2)
show("fixed pitch: T_R", pitch_r / ps, "ps", 2)
show("warming", warm, "K", 0)
show("resistivity slope", rho_per_K * 1e8, "uOhm cm/K")
show("sum when warm", hot_factor * R * C / ps, "ps", 2)
show("time of flight", flight / ps, "ps", 2)
show("frequency 1/(2 pi T_F)", freq / 1e9, "GHz", 1)
show("skin depth there", skin / nm, "nm", 0)
print("OK")
```

Printed output:

```
length: 100 um
thickness: 80 nm
width at x=0: 80 nm
width at x=L: 40 nm
resistivity: 4.0 uOhm cm
dielectric constant: 3.0
plane distance, above and below: 80 nm
lateral capacitance a: 0.12 fF/um
plate capacitance b: 0.664 fF/um^2
width slope g: 4.00 1e-4
ln(w0/w1): 0.6931
prefactor rho/(t g^2): 3.125 MOhm
forward bracket, lateral: 1.4729 aF
forward bracket, plate: 0.4286 aF
reverse bracket, lateral: 1.8542 aF
reverse bracket, plate: 0.6761 aF
R: 866.4 Ohm
C: 15.984 fF
RC: 13.849 ps
T_F formula: 5.942 ps
T_R formula: 7.907 ps
T_F simulated: 5.942 ps
T_R simulated: 7.907 ps
T_F + T_R simulated: 13.849 ps
uniform 60 nm line: R: 833.3 Ohm
uniform 60 nm line: Elmore: 6.660 ps
50% delay forward: 4.558 ps
50% delay reverse: 5.918 ps
50% sum / RC, tapered: 0.7564
50% sum / RC, uniform: 0.7575
50% sum / RC, single lump: 0.6931
random ladder T_F/RC: 0.50520
random ladder T_R/RC: 0.49480
random ladder sum/RC: 1.00000
branched: sum/(R_path C_all): 1.000
branched: sum/(R_all C_all): 0.883
driver resistance: 1000 Ohm
load capacitance: 1 fF
sum with driver and load: 49.55 ps
sum, lateral part doubled: 24.25 ps
size effect: rho at 80 nm: 3.50 uOhm cm
size effect: rho at 40 nm: 5.00 uOhm cm
size effect: T_F: 5.77 ps
size effect: T_R: 8.65 ps
fixed pitch: 160 nm
fixed pitch: T_F: 5.84 ps
fixed pitch: T_R: 8.06 ps
warming: 80 K
resistivity slope: 0.007 uOhm cm/K
sum when warm: 15.79 ps
time of flight: 0.58 ps
frequency 1/(2 pi T_F): 26.8 GHz
skin depth there: 615 nm
OK
```
